**Sorted-eigenvalue versus smooth-gauge Hamiltonian interpolation in a three-orbital chain**

With $x=ka$ and Fourier index $n=R/a$, two branches crossing at $\pm x_0$ with slope difference $s$ give the lower sorted band coefficients $s\cos(nx_0)/(\pi n^2)+O(n^{-3})$, while the projection-gauge matrix $H^W$ decays as $e^{-\kappa n}$, with $\kappa$ the imaginary part of the branch point joining the two-band group to the third band. The program asserts the two-term coefficient formula against piecewise quadrature, the aliasing rule, and an exact integral for the interpolation error of the kink function on an odd mesh of $N$ points. It asserts the error $s|\sin(Nx_0/2)|/N$ at the crossing, a false gap of twice that size at the same point, the $N^{-2}$ tail, and the slope error $(\ln2-\tfrac12)s$ beside a crossing that lies on the mesh. For $H^W$ it asserts independence of random unitary mixing of the states, the $n^{-3/2}\rho^n$ asymptote with $|\rho|=e^{-\kappa}$, the contour bound and Weyl's inequality. For an avoided crossing with coupling $g$ it asserts the envelope $\kappa_gK_1(\kappa_gn)/n$, with $\kappa_g\approx2|H^W_{ab}|/s$ compared to the discriminant root, and a nearly unchanged decay rate of $H^W$. The output gives $s=0.131$ Ha, $\kappa=1.110$ and $\kappa_g=0.0296$ per cell, and at $N=21$, $g=0$ maximum errors of 170 meV for the eigenvalue scheme and $1.0\times10^{-3}$ meV for the Hamiltonian scheme.

## Check in Python

```python
# Fourier interpolation of sorted eigenvalues versus smooth-gauge Hamiltonian (1D, Hartree units).
# x = k a, R = n a, f_n = (1/2pi) int f exp(-i n x) dx, odd mesh N, h = 2 pi/N, I f = interpolant.
# Chain: e_a=-2ta cos x, e_b=2tb cos x, e_c=Dl+2tc cos x, a-c coupling w, a-b coupling g.
# g=0: branches lam, e_b cross at +-x0, d=lam-e_b, s=d'(x0), E1=min, E2=max.  Under test:
#  E1_n = s cos(n x0)/(pi n^2) - d'' sin(n x0)/(pi n^3) + O(n^-4);  trace decays exponentially
#  (E1-IE1)(x0) = s|sin(N x0/2)|/N, N^-2 ringing tail, slope error (ln2-1/2)s that does not shrink
#  projection-gauge H^W_n ~ exp(-kappa n), kappa = Im of branch point to the outside band
#  avoided crossing: E1_n ~ (s/pi) cos(n Re x*) kg K1(kg n)/n, kg = Im x* ~ 2|H^W_ab|/s
import numpy as np, mpmath as mp, sympy as sp
from scipy.integrate import quad
from scipy.special import k1
from scipy.constants import physical_constants as pc
meV = 1e3*pc['Hartree energy in eV'][0]
a, ta, tb, tc, Dl, w, g1 = 5.0, 0.05, 0.02, 0.02, 0.2, 0.05, 0.002
pi = np.pi
rng = np.random.default_rng(1)

def ham(x, g):
    x = np.atleast_1d(x); H = np.zeros((x.size, 3, 3)); c = np.cos(x)
    H[:, 0, 0], H[:, 1, 1], H[:, 2, 2] = -2*ta*c, 2*tb*c, Dl + 2*tc*c
    H[:, 0, 2] = H[:, 2, 0] = w
    H[:, 0, 1] = H[:, 1, 0] = g
    return H
def bands(x, g): return np.linalg.eigvalsh(ham(x, g))
def dag(A): return np.conj(np.swapaxes(A, -1, -2))
def smooth_H(x, g):
    # states are first scrambled by a random U(2) at every k, then projected on orbitals a, b
    E, V = np.linalg.eigh(ham(x, g)); m = len(E)
    Z = rng.normal(size=(m, 2, 2)) + 1j*rng.normal(size=(m, 2, 2))
    Q = np.linalg.eigh(Z + dag(Z))[1]*np.exp(2j*pi*rng.random((m, 1, 2)))
    Hb = dag(Q) @ (E[:, :2, None]*Q)
    A = dag(V[:, :, :2] @ Q)[:, :, :2]
    se, sv = np.linalg.eigh(dag(A) @ A)
    U = A @ ((sv/np.sqrt(se)[:, None, :]) @ dag(sv))
    return dag(U) @ Hb @ U
def mesh(N): return 2*pi*np.arange(N)/N
def interp(samples, x, deriv=0):
    N = len(samples); n = np.rint(np.fft.fftfreq(N)*N)
    c = np.fft.fft(samples, axis=0)/N
    return np.tensordot((1j*n)**deriv*np.exp(1j*np.outer(x, n)), c, axes=(1, 0))

print(f"a = {a} bohr; ta = {ta}, tb = {tb}, tc = {tc} Ha")
print(f"Delta = {Dl}, w = {w}, g = 0 or {g1} Ha;  1 Ha = {meV:.1f} meV")
mp.mp.dps = 50
mta, mtb, mtc, mD, mw = [mp.mpf(str(v)) for v in (ta, tb, tc, Dl, w)]
lam = lambda x: mD/2 + (mtc-mta)*mp.cos(x) - mp.sqrt((mD/2 + (mta+mtc)*mp.cos(x))**2 + mw**2)
dfun = lambda x: lam(x) - 2*mtb*mp.cos(x)
x0 = float(np.arccos(-w**2/(2*(ta+tb)*Dl)))
Ec = bands(x0, 0)[0]; assert Ec[1] - Ec[0] < 1e-12
s, d2, d3, d4, d5 = [float(mp.diff(dfun, x0, m)) for m in range(1, 6)]
xf = np.sort(np.append(np.linspace(0, pi, 3001), x0)); Ef = bands(xf, 0)
gap_out = Ef[:, 2].min() - Ef[:, 1].max(); assert gap_out > 0
print(f"cos x0 = {np.cos(x0):.6f}, x0 = {x0:.6f} rad, k0 = {x0/a:.6f} 1/bohr")
print(f"crossing energy = {Ec[0]:.6f} Ha; gap to band 3 = {gap_out:.6f} Ha")
print(f"s = {s:.6f}, d'' = {d2:.6f}, d''' = {d3:.6f} Ha; Delta v = {a*s:.6f} a.u.")

# coefficients of sorted eigenvalues by piecewise Gauss-Legendre quadrature
t, wt = np.polynomial.legendre.leggauss(400)
xq = np.concatenate([x0*(t+1)/2, x0 + (pi-x0)*(t+1)/2])
wq = np.concatenate([wt*x0/2, wt*(pi-x0)/2]); Eq = bands(xq, 0)
coef = lambda f, n: np.sum(wq*f*np.cos(n*xq))/pi
lead = lambda n: s*np.cos(n*x0)/(pi*n**2)
two = lambda n: lead(n) - d2*np.sin(n*x0)/(pi*n**3)
for n in range(40, 101):
    assert abs(coef(Eq[:, 0], n) - two(n))*pi*n**4 < abs(d3) + abs(d4)/n + 2*abs(d5)/n**2 + 1e-4
    assert abs(coef(Eq[:, 0] + Eq[:, 1], n)) < 1e-14

# smooth gauge
xs = mesh(64); HW = smooth_H(xs, 0)
assert np.allclose(HW[:, 0, 0], [float(lam(x)) for x in xs], atol=1e-13)
assert np.allclose(HW[:, 1, 1], 2*tb*np.cos(xs), atol=1e-13) and abs(HW[:, 0, 1]).max() < 1e-13
assert np.allclose(np.linalg.eigvalsh(smooth_H(xs, g1)), bands(xs, g1)[:, :2], atol=1e-13)
assert np.allclose(smooth_H(xs, g1), smooth_H(xs, g1), atol=1e-13)   # two different scramblings
T = mta + mtc; z = mp.mpc(-mD, 2*mw)/(2*T)
rho = min(z + mp.sqrt(z*z-1), z - mp.sqrt(z*z-1), key=abs); rb = mp.conj(rho)
kap = float(-mp.log(abs(rho)))
G = mp.sqrt(1-rb/rho)*mp.sqrt(1-rho**2)*mp.sqrt(1-abs(rho)**2)
P = 256; lv = [lam(2*mp.pi*j/P) for j in range(P)]
cs = [mp.cos(2*mp.pi*j/P) for j in range(P)]
hn = [mp.fsum(lv[j]*cs[(n*j) % P] for j in range(P))/P for n in range(61)]
pref = lambda n: T/(2*abs(rho)*mp.sqrt(mp.pi)*mp.mpf(n)**1.5)
for n in range(20, 61):
    assert abs(hn[n] - pref(n)*mp.re(G*rho**n)) < 2.0/n*pref(n)*abs(G)*abs(rho)**n
r = complex(rho)
def lam_u(u):
    root = np.sqrt(1-r*u)*np.sqrt(1-np.conj(r)*u)*np.sqrt(1-r/u)*np.sqrt(1-np.conj(r)/u)
    return Dl/2 + (tc-ta)*(u+1/u)/2 - (ta+tc)/(2*abs(r))*root
assert np.allclose(lam_u(np.exp(1j*xs)), HW[:, 0, 0], atol=1e-13)
Cmax = abs(lam_u(np.exp(1j*mesh(4001) + kap))).max()
assert all(abs(hn[n]) <= Cmax*np.exp(-kap*n) for n in range(61))
print(f"rho = {r.real:.6f}{r.imag:+.6f}i, |rho| = {abs(r):.6f}, |G| = {float(abs(G)):.6f}")
print(f"kappa = {kap:.6f} per cell, decay length = {a/kap:.4f} bohr; C = {Cmax:.5f} Ha")
print("n, E1_n, n^-2 term, two terms, H^W_aa,n, its asymptote (Ha)")
for n in (5, 10, 20, 40):
    print(f"{n:3d} {coef(Eq[:,0],n):+.4e} {lead(n):+.4e} {two(n):+.4e} "
          f"{float(hn[n]):+.3e} {float(pref(n)*mp.re(G*rho**n)):+.3e}")

# aliasing: discrete transform on 7 points against folded quadrature coefficients of the trace
ct = np.fft.fft(bands(mesh(7), 0)[:, :2].sum(1)).real/7
for n in range(4):
    assert abs(ct[n] - sum(coef(Eq[:, 0]+Eq[:, 1], n+7*m) for m in range(-6, 7))) < 1e-13

# kink function, exact interpolation error, auxiliary integrals
def phi(xi):
    y = np.abs((xi + pi) % (2*pi) - pi); return pi**2/3 - pi*y + y*y/2
nn = np.arange(1, 100001)
assert abs(phi(0.9) - 2*np.sum(np.cos(0.9*nn)/nn**2.0)) < 1e-8
N = 21
for x in (x0, x0+0.11, x0-0.5, 3.0, 5.5):
    f = lambda tau: (1j*tau/(np.sinh((tau-1j*(x-x0))/2)*np.sinh(N*(tau+1j*x0)/2))).real
    ex = np.sin(N*x/2)*quad(f, 0, 80/N, epsabs=1e-13, limit=200)[0]
    assert abs(phi(x-x0) - interp(phi(mesh(N)-x0), [x])[0].real - ex) < 1e-9
for al in (0.7, 2.1):
    assert abs(quad(lambda y: (1/np.sin(al+1j*y)).real, 0, 40)[0] - pi/2) < 1e-7
    assert abs(quad(lambda y: (1j*y/np.sin(al+1j*y)).real, 0, 40)[0] - pi/2*(pi/2-al)) < 1e-7
cslope = quad(lambda y: y/((1+y*y)*np.sinh(pi*y)), 0, 15)[0]
assert abs(cslope - (np.log(2)-0.5)) < 1e-8

print("N, error of E1 at x0, s|sin(N x0/2)|/N, false gap there (Ha)")
for N in (21, 81, 201, 401):
    I = interp(bands(mesh(N), 0)[:, :2], [x0])[0].real
    pred = s*abs(np.sin(N*x0/2))/N
    assert abs(Ec[0] - I[0] - pred) < 0.5/N**2 and abs(I[1] - I[0] - 2*pred) < 1.0/N**2
    print(f"{N:4d} {Ec[0]-I[0]:.4e} {pred:.4e} {I[1]-I[0]:.4e}")
N = next(m for m in range(401, 501, 2) if abs((m*x0/(2*pi)) % 1 - 0.5) > 0.3)
j = int(N*x0/(2*pi)); th = N*x0/(2*pi) - j
xt = np.linspace(x0+0.7, x0+1.2, 600)
err = bands(xt, 0)[:, 0] - interp(bands(mesh(N), 0)[:, 0], xt).real
tail = -(pi*s/N**2)*(-1)**j*(0.5-th)*np.sin(N*xt/2)*(1/np.sin((xt-x0)/2) + 1/np.sin((xt+x0)/2))
assert abs(err - tail).max() < 0.05*abs(tail).max()
print(f"tail, x-x0 in [0.7,1.2] rad: N = {N}, j = {j}, theta = {th:.4f}")
print(f"  max error {abs(err).max():.4e} Ha, max formula {abs(tail).max():.4e} Ha")
print(f"ln2-1/2 = {cslope:.5f}; velocity error limit = {a*s*cslope:.5f} a.u.")
for N in (51, 201, 801):
    h = 2*pi/N
    es = -2*tb*np.sin(x0+h) - interp(bands(x0+mesh(N), 0)[:, 0], [h], 1)[0].real
    assert abs(es - cslope*s) < 1.0/N
    print(f"  mesh through crossing, N = {N}: slope error/s = {es/s:.5f}")

# avoided crossing: branch points from the discriminant of the characteristic polynomial
c, E = sp.symbols('c E'); q = lambda v: sp.Rational(str(v))
Hs = sp.Matrix([[-2*q(ta)*c, q(g1), q(w)], [q(g1), 2*q(tb)*c, 0], [q(w), 0, q(Dl)+2*q(tc)*c]])
disc = sp.Poly(sp.discriminant(sp.expand((E*sp.eye(3)-Hs).det()), E), c)
xb = sorted((np.arccos(complex(v)) for v in disc.nroots(n=30, maxsteps=500)), key=lambda v: abs(v.imag))
xr, kg, kap_g = xb[0].real, abs(xb[0].imag), abs(xb[2].imag)
geff = abs(smooth_H(x0, g1)[0, 0, 1])
assert abs(kg - 2*geff/s) < 0.01*kg and abs(kap_g - kap) < 0.01*kap
assert abs(quad(lambda y: np.sqrt(y*y-kg*kg)*np.exp(-30*y), kg, 2, epsabs=1e-13)[0]
           - kg*k1(30*kg)/30) < 1e-8
Eg = np.fft.fft(bands(mesh(8192), g1)[:, 0]).real/8192
env = lambda n: s/pi*kg*k1(kg*n)/n
for n in range(20, 251):
    assert abs(Eg[n] - env(n)*np.cos(n*xr)) < 0.03*env(n)
print(f"g = {g1} Ha: |H^W_ab(x0)| = {geff:.6f} Ha, 2|H_ab|/s = {2*geff/s:.6f}")
print(f"  Re x* = {xr:.6f}, kappa_g = {kg:.6f} per cell, length = {a/kg:.2f} bohr")
print(f"  branch point to band 3: kappa = {kap_g:.6f} per cell")
print("  n, E1_n, K1 formula, envelope relative to s/(pi n^2)")
for n in (20, 50, 200):
    print(f"  {n:3d} {Eg[n]:+.4e} {env(n)*np.cos(n*xr):+.4e} {env(n)*pi*n*n/s:.4f}")

Hn = {g: np.linalg.norm(np.fft.fft(smooth_H(mesh(128), g), axis=0)/128, ord=2, axis=(1, 2))
      for g in (0, g1)}
win = [max(Hn[g1][n]*n**1.5*np.exp(kap_g*n) for n in range(lo, lo+6)) for lo in (5, 11, 17)]
assert max(win)/min(win) < 2
print("  max n^1.5 e^(kappa n)|H_n|, n=5-10,11-16,17-22 (Ha): " + " ".join(f"{v:.4f}" for v in win))

for g in (0, g1):
    print(f"g = {g} Ha: N, max err eigenvalue scheme, Hamiltonian scheme, its bound (Ha)")
    Ex = bands(xf, g)[:, :2]; Hx = smooth_H(xf, g)
    for N in (11, 21, 41, 81):
        M = N//2
        ee = abs(interp(bands(mesh(N), g)[:, :2], xf).real - Ex).max()
        Hi = interp(smooth_H(mesh(N), g), xf)
        eh = abs(np.linalg.eigvalsh(Hi) - Ex).max()
        dH = np.linalg.norm(Hi - Hx, ord=2, axis=(1, 2)).max()
        bound = 2*Hn[g][M+1:128-M].sum()
        assert eh <= dH + 1e-14 and dH <= bound + 1e-14   # 1e-14: rounding floor
        if g == 0 and N >= 21: assert 0.3 < N*ee/s < 8/pi
        print(f"  {N:3d} {ee:.3e} {eh:.3e} {bound:.3e}")
        if N == 21:
            assert ee > 1e3*eh
            print(f"      N = 21 in meV: {ee*meV:.2f} versus {eh*meV:.2e}")
print("success")
```

Running it gives:

```
a = 5.0 bohr; ta = 0.05, tb = 0.02, tc = 0.02 Ha
Delta = 0.2, w = 0.05, g = 0 or 0.002 Ha;  1 Ha = 27211.4 meV
cos x0 = -0.089286, x0 = 1.660201 rad, k0 = 0.332040 1/bohr
crossing energy = -0.003571 Ha; gap to band 3 = 0.116619 Ha
s = 0.131238, d'' = -0.021896, d''' = -0.146112 Ha; Delta v = 0.656192 a.u.
rho = -0.279816-0.173987i, |rho| = 0.329497, |G| = 0.949148
kappa = 1.110189 per cell, decay length = 4.5037 bohr; C = 0.17389 Ha
n, E1_n, n^-2 term, two terms, H^W_aa,n, its asymptote (Ha)
  5 -7.0478e-04 -7.2234e-04 -6.7206e-04 +2.380e-05 +1.967e-05
 10 -2.7006e-04 -2.6162e-04 -2.6705e-04 +2.933e-08 +2.619e-08
 20 -2.1726e-05 -2.2516e-05 -2.1665e-05 +8.817e-14 +8.008e-14
 40 -2.3744e-05 -2.3682e-05 -2.3728e-05 -8.838e-24 -8.776e-24
N, error of E1 at x0, s|sin(N x0/2)|/N, false gap there (Ha)
  21 6.2463e-03 6.1761e-03 1.2493e-02
  81 1.5384e-03 1.5449e-03 3.0767e-03
 201 2.1973e-04 2.2131e-04 4.3947e-04
 401 4.5373e-05 4.5184e-05 9.0745e-05
tail, x-x0 in [0.7,1.2] rad: N = 401, j = 105, theta = 0.9559
  max error 4.6428e-06 Ha, max formula 4.6371e-06 Ha
ln2-1/2 = 0.19315; velocity error limit = 0.12674 a.u.
  mesh through crossing, N = 51: slope error/s = 0.17998
  mesh through crossing, N = 201: slope error/s = 0.19552
  mesh through crossing, N = 801: slope error/s = 0.19278
g = 0.002 Ha: |H^W_ab(x0)| = 0.001940 Ha, 2|H_ab|/s = 0.029569
  Re x* = 1.660154, kappa_g = 0.029564 per cell, length = 169.12 bohr
  branch point to band 3: kappa = 1.110130 per cell
  n, E1_n, K1 formula, envelope relative to s/(pi n^2)
   20 -1.6891e-05 -1.7616e-05 0.7858
   50 +1.7493e-06 +1.7117e-06 0.4231
  200 +5.0774e-09 +5.0988e-09 0.0087
  max n^1.5 e^(kappa n)|H_n|, n=5-10,11-16,17-22 (Ha): 0.0685 0.0603 0.0585
g = 0 Ha: N, max err eigenvalue scheme, Hamiltonian scheme, its bound (Ha)
   11 7.728e-03 1.753e-05 1.935e-05
   21 6.246e-03 3.733e-08 3.864e-08
      N = 21 in meV: 169.97 versus 1.02e-03
   41 1.648e-03 2.407e-13 2.431e-13
   81 1.538e-03 1.249e-16 2.437e-16
g = 0.002 Ha: N, max err eigenvalue scheme, Hamiltonian scheme, its bound (Ha)
   11 7.408e-03 1.752e-05 1.935e-05
   21 4.533e-03 3.733e-08 3.864e-08
      N = 21 in meV: 123.34 versus 1.02e-03
   41 1.131e-03 2.409e-13 2.436e-13
   81 3.991e-04 2.082e-16 3.243e-16
success
```
